Does hot-carrier damage stop below a drain bias of 3.1 V?

**Question**

I am trying to understand hot-carrier degradation in silicon n-channel transistors. The conduction band of SiO2 lies about 3.1 eV above that of silicon. An electron crossing from source to drain gains at most qV_D from the field. If I keep V_D below 3.1 V, no electron should be able to surmount the oxide barrier, so I would expect hot-carrier damage to vanish at that voltage. At 1.1 V an electron should not even have enough energy to break a silicon-hydrogen bond at the interface. Is this argument sound? If it is not, where does the missing energy come from, and can the remaining damage rate be estimated?

**Answer**

The argument uses energy conservation, but applies it to one electron that starts cold, meets no other electron, and acts once on a bond in its ground state. Each restriction can fail. The argument also merges two thresholds. The 3.1 eV barrier, called B below, governs injection over the top of the oxide barrier. Breaking an interface bond requires the bond energy E_b, which is a different quantity and need not involve injection at all.

Lowering the bias can reduce the damage rate, because it lowers the electron energies and usually the current as well. It does not create a voltage at 3.1 V below which the rate is zero. I take the three restrictions in turn.

**1. The electrons do not all start with the same energy**

Measure energies from the conduction-band edge at the drain, and let U = qV_D be the drop gained in ballistic flight. I place the top of the source barrier at the source band edge. If the top is higher, electrons that pass over it arrive with more energy than assumed here.

Electrons crossing the barrier top have a thermal spread. For a nondegenerate distribution in a parabolic, isotropic band, the number with speed between v and v + dv is proportional to v² exp(−mv²/2kT) dv. The flux carries an additional factor v cosθ, where θ is the angle to the transport direction. The angular integral is common to all speeds, so the flux is distributed as

v³ exp(−mv²/2kT) dv.

With ε = mv²/2 we have v² ∝ ε and v dv ∝ dε, so this becomes ε exp(−ε/kT) dε. Its integral from zero to infinity is (kT)². The flight adds U to every electron. To exceed a threshold lying Δ above U, an electron must therefore start with ε > Δ, and the fraction that does so is

F(Δ) = (kT)⁻² ∫_Δ^∞ ε exp(−ε/kT) dε
= (1 + Δ/kT) exp(−Δ/kT).

The last line follows from one integration by parts.

At 300 K, kT = 0.02585 eV. For V_D = 3.0 V the shortfall from the barrier is Δ = 0.1 eV, or 3.87 kT, and

F = 4.87 × exp(−3.87) ≈ 0.10.

One ballistic electron in ten has a total energy above the barrier although the bias is below 3.1 V. For electrons confined to one two-dimensional subband, as in a thin inversion layer, the flux varies as ε^(1/2) exp(−ε/kT) dε, with ε measured from the subband edge, and the fraction is about one in twenty. This is an energy count, not an injection probability: an electron must also reach the interface with suitable momentum.

At V_D = 2.0 V the shortfall is 1.1 eV and F = 1.4 × 10⁻¹⁷. Thermal spread therefore rounds off the threshold near 3.1 V, but contributes very little a volt below it. If the electrons at the barrier top are degenerate, the fractions are larger, by roughly a factor of three when the Fermi level lies 3kT above the band edge there. This does not change the conclusion.

**2. Two hot electrons can pool their energy**

Energy conservation limits the sum of the energies of two colliding electrons, not the share taken by one of them. Let the initial energies be E1 and E2, with W = E1 + E2, and let α be the angle between the momenta. Choose units in which E = k². Define the mean and half-difference wavevectors

K = (k1 + k2)/2, q = (k1 − k2)/2.

An elastic collision preserves K and the length of q, but turns q into a new direction q′. One electron leaves with wavevector K + q′. If θ is now the angle between K and q′, its energy is

E′ = K² + q² + 2Kq cosθ.

From the definitions,

4K² = W + 2√(E1E2) cosα,
4q² = W − 2√(E1E2) cosα.

Adding these gives K² + q² = W/2. Multiplying them gives 16K²q² = W² − 4E1E2 cos²α, so

E′ = W/2 + ½ √(W² − 4E1E2 cos²α) cosθ.

The largest possible output is at cosθ = 1:

E′max = W/2 + ½ √(W² − 4E1E2 cos²α).

Three cases show what this means:

- For perpendicular momenta, cosα = 0 and E′max = W. One electron can take all the energy.
- For collinear momenta, cos²α = 1. The root becomes |E1 − E2| and E′max equals the larger initial energy. Nothing is gained.
- For a partner at rest, E2 = 0 and E′max = E1. A cold partner cannot lift a hot electron.

In a single isotropic band, exchange therefore needs two energetic electrons whose momenta are not collinear. Silicon escapes this rule, because two electrons can sit in valleys with different masses along their line of motion. With masses 0.92 and 0.19 and parabolic valleys, two parallel 2.0 eV electrons can give one of them up to 3.98 eV.

How likely is a useful collision? Take E1 = E2 = E with B/2 ≤ E ≤ B. Assume random incoming directions, equal weight for every pair of directions, and isotropic scattering in the centre-of-mass frame. Then c = cosα and cosθ are each uniform between −1 and 1. With s = √(1 − c²), the output energy is

E′ = E(1 + s cosθ).

The condition E′ > B becomes cosθ > b/s, where

b = (B − E)/E.

For s > b, the probability of this is ½(1 − b/s). The other electron has the same probability. For E < B both cannot be above B, because the total energy 2E is less than 2B, so the two probabilities add to 1 − b/s. The condition s > b means |c| < c0 = √(1 − b²). Averaging over c, with density ½ and an integrand even in c, gives

P = ∫_0^c0 [1 − b/√(1 − c²)] dc
= c0 − b arcsin c0
= √(1 − b²) − b arccos b.

The final step uses arcsin √(1 − b²) = arccos b for 0 ≤ b ≤ 1.

For two 2.0 eV electrons, b = 1.1/2.0 = 0.55, and

P = 0.835 − 0.55 × 0.988 ≈ 0.29.

Sampling random momentum vectors gives the same value. For two 2.5 eV electrons P rises to 0.65. For two 1.5 eV electrons it is zero, since their total of 3.0 eV is below B.

The onset at E = B/2 is gradual. Differentiating P, the two terms b/√(1 − b²) cancel and leave dP/db = −arccos b. Near b = 1, put b = 1 − δ, so that arccos b ≈ √(2δ). Integrating from δ = 0 gives

P ≈ (2√2/3) δ^(3/2).

Just above the onset, only nearly perpendicular pairs scattered into a narrow range of angles succeed.

P is a probability per collision, so the number of electrons lifted also depends on how often hot electrons meet. Let C be the number of collisions between 2.0 eV electrons per electron arriving at the drain. For C ≪ 1, exchange lifts C·P electrons above B per arriving electron. This equals the thermal fraction when

C = 1.445 × 10⁻¹⁷ / 0.2915 ≈ 5 × 10⁻¹⁷.

Within this model, any larger C makes exchange the stronger source at 2.0 V, provided C counts only collisions that occur after scattering has randomised the directions. Electrons straight from ballistic flight move nearly parallel to one another, and for pairs in the same valley P is far smaller. For pairs in valleys with different masses along the channel it need not be. The actual C depends on carrier density and on how quickly electrons lose energy to phonons, neither of which is fixed here. In a dilute hot population the number of such collisions per unit volume and time varies as the density squared, because each needs two hot electrons.

Real silicon bands are not parabolic at 2 eV, and screened Coulomb scattering favours small angles, so 0.29 is a model value. With a mass of 0.26 and a screening length of 1.3 nm, the probability per collision falls to about 0.05. The conclusion that qV_D does not cap an individual electron's energy does not depend on that value: if two electrons that each carry qV_D collide and share their energy unequally, one of them leaves with more than qV_D.

**3. A bond can collect energy from many electrons**

At 1.1 V, two full-energy electrons have only 2.2 eV between them. Take a bond with E_b = 2.5 eV. Neither one such electron nor one collision between two of them supplies enough energy, apart from the thermal tail. The bond can still break if it stores energy between successive encounters.

Model the bond vibration as a harmonic ladder with quantum h = ħω = 0.25 eV. The bond breaks on reaching level N = E_b/h = 10. A real bond is anharmonic, with level spacings that shrink towards the top; the equal spacing is a simplification. A Morse bond with the same first quantum and the same E_b has 20 levels instead of 10. If only steps between adjacent levels are allowed and the rates vary as the squared matrix elements, its ladder rate at the weak drive used below is lower by seven to eight orders of magnitude. A Morse bond, however, also has matrix elements that skip levels. When such steps of up to 1.1 eV are included with the same scaling, the rate comes out about four times the harmonic value. The result also depends on how the decay rate changes with the level spacing, so anharmonicity can move the rate in either direction.

For coupling linear in the displacement, the squared matrix element between levels n and n + 1 is proportional to n + 1. The rates out of level n are therefore

upward: (n + 1)u,
downward: nd.

Both the lattice and the carriers contribute to u and d. Let w be the spontaneous decay rate from level 1 to level 0, and n̄ = 1/[exp(h/kT) − 1] the thermal occupation. Let carriers drive the transitions 0→1 and 1→0 at the same rate I. This is reasonable when typical carrier energies are well above h. Cold carriers can absorb a quantum from the bond but cannot supply one, and a large cold population would make the downward rate larger than assumed. Then

u = wn̄ + I,
d = w(n̄ + 1) + I,
d − u = w.

**The mean breaking time.** Let τ_n be the mean time to reach level n + 1 for the first time, starting from n. The mean wait in level n is 1/[(n + 1)u + nd]. If the next jump is downward, the bond must first return to n, taking τ_(n−1) on average, and then still needs τ_n. Hence

τ_n = {1 + nd[τ_(n−1) + τ_n]} / [(n + 1)u + nd].

Multiply by the denominator and cancel ndτ_n from both sides:

(n + 1)uτ_n = 1 + ndτ_(n−1).

Define a_n = (n + 1)uτ_n and r = d/u. Since nuτ_(n−1) = a_(n−1), the relation becomes

a_n = 1 + r a_(n−1), a_0 = 1.

Its solution is the geometric sum

a_n = 1 + r + … + rⁿ = (r^(n+1) − 1)/(r − 1).

Now u(r − 1) = d − u = w, so

τ_n = (r^(n+1) − 1)/[(n + 1)w].

Adding the times for all N upward passages, and renaming n + 1 as n, gives

T = (1/w) Σ_(n=1)^N (rⁿ − 1)/n, r = 1 + w/u.

This result is exact for the stated ladder. It agrees with direct solution of the rate equations from zero drive up to I = 1000w. T is finite for every u > 0, so the ladder has no sharp threshold in current.

**Weak drive.** If u ≪ w, then r ≫ 1 and the last term of the sum dominates:

1/T ≈ Nw(u/d)^N.

With I = 0, u/d = n̄/(n̄ + 1) = exp(−h/kT), and this becomes ordinary thermal bond breaking:

1/T ≈ Nw exp(−E_b/kT).

With current, the sensitivity follows from ln(1/T) = constant + N(ln u − ln d). Both u and d increase by dI, so

d ln(1/T)/d ln I = NI(1/u − 1/d) = N(I/u)(w/d).

When wn̄ ≪ I ≪ w this is close to N. Ten quanta are needed, so the rate varies nearly as the tenth power of the current.

**Strong drive.** If Nw/u ≪ 1, then rⁿ − 1 ≈ nw/u. Every term of the sum contributes 1/u, and T ≈ N/u. The steep power law has gone: the breaking rate is now proportional to u.

**What the bond is doing before it breaks.** In weak drive, the low levels settle while the loss through the top is still tiny. The flow up from n to n + 1 then nearly balances the flow down:

(n + 1)u p_n ≈ (n + 1)d p_(n+1).

Thus p_(n+1) ≈ x p_n with x = u/d, and normalization gives p_n ≈ (1 − x)xⁿ. Setting x = exp(−h/kT_v) defines a vibrational temperature

T_v = h/[k ln(d/u)].

The levels closest to breaking are depleted by the loss. In weak drive the effect is small: balancing the flows into and out of level N − 1 gives p_(N−1) ≈ x p_(N−2)/[1 + Nx/(N − 1)], a reduction of relative order x.

**4. Numbers at 1.1 V**

The following are round model parameters, not a fit to a device. A current of 1 mA per µm of width flows through a layer 2 nm thick. The current density is 5 × 10⁷ A/cm²; dividing by the electron charge gives a flux of 3.12 × 10²⁶ cm⁻² s⁻¹. With a cross-section of 10⁻¹⁹ cm² for exciting one quantum,

I = 3.12 × 10²⁶ × 10⁻¹⁹ = 3.12 × 10⁷ s⁻¹.

Take w = 10⁹ s⁻¹. At 300 K, n̄ = 6.3 × 10⁻⁵, so the lattice adds only 6.3 × 10⁴ s⁻¹ to u. Then

u = 3.127 × 10⁷ s⁻¹,
d = 1.031 × 10⁹ s⁻¹,
x = 0.0303.

The bond is usually in its ground level: the settled probability of finding it excited at all is x, about 3%. Its vibrational temperature is nevertheless about 830 K while the lattice is at 300 K. What matters is the rare excursion to high n. The weak-drive formula gives

1/T ≈ 10 × 10⁹ × (0.03032)¹⁰ ≈ 6.6 × 10⁻⁶ s⁻¹.

The full sum gives 6.35 × 10⁻⁶ s⁻¹, or a mean time of about 44 h. The estimate is about 3.5% above the full result. The first neglected term explains most of this: relative to the last term, the term n = N − 1 is N/[(N − 1)r] = (10/9) × 0.0303, or 3.4%.

Lattice heat alone would break the same bond at 1.0 × 10⁻³² s⁻¹. The current has raised the rate by more than 26 orders of magnitude, although each full-energy electron carries less than half the bond energy.

**5. The last step can be one larger kick**

The ladder and the single energetic electron are not exclusive alternatives. An electron of energy U can finish the job in one collision if the bond already stores at least E_b − U. The first level from which this is possible is

m = ceil[(E_b − U)/h] = ceil(1.4/0.25) = ceil(5.6) = 6,

where ceil means rounding up to an integer.

Let κ be the rate of such finishing collisions for a bond in any level from m to N − 1. If κ is too small to disturb the populations, it adds

κ Σ_(n=m)^(N−1) (1 − x)xⁿ = κ(x^m − x^N),

because the sum telescopes. The total weak-drive rate is

R ≈ Nwx^N + κ(x^m − x^N).

Choose a finishing cross-section a thousand times smaller than the one-quantum value, 10⁻²² cm². Assign exactly 1.1 eV to the whole flux. This ignores energy losses, which would weaken the channel, and both the thermal tail and the electron-electron exchange of section 2, which would strengthen it. Exchange can matter greatly: an electron lifted to 2.0 eV needs a bond only at level 2. With randomised directions and the same κ, and with isotropic scattering, about ten collisions per million electrons would match the kick rate found below if both partners carry exactly 1.1 eV, and about two per million once their thermal spread is included. A bond at level 5 needs an electron only 0.15 eV above U. In a fully ballistic flux the fraction F(0.15 eV) ≈ 0.02 has that energy, and level 5 is about 1/x ≈ 33 times more populated than level 6, so with the same κ the tail would add roughly two thirds of the kick rate found below, or about 0.3 of it for a two-dimensional flux, where the fraction is 0.009. Then κ = 3.12 × 10⁴ s⁻¹, and

κx⁶ = 3.12 × 10⁴ × (0.03032)⁶ ≈ 2.4 × 10⁻⁵ s⁻¹.

Adding the ladder contribution gives R ≈ 3.1 × 10⁻⁵ s⁻¹, in agreement with the solved rate equations. The mean time falls from about 44 h to about 9 h. Despite its small cross-section, the finishing kick supplies roughly four fifths of the rate, because it needs a bond at level 6 rather than a climb to level 10. This share leaves out exchange and relies on the electrons keeping their energy: one that has lost more than 0.1 eV needs a bond at level 7 or above, and level 7 is about 33 times less populated than level 6.

Compare this with a single thermally boosted electron acting on a bond in its ground level. It must arrive with 2.5 eV, which is 1.4 eV above U. The fraction doing so is 1.7 × 10⁻²², and with the same κ the rate is 5.2 × 10⁻¹⁸ s⁻¹. When exchange is left out, prior vibrational excitation is what makes the 1.1 eV electrons effective.

**Doubling the current** also shows the two channels at work. The solved local exponent, d ln R/d ln I, is 9.6 for the ladder alone and 7.4 with finishing kicks. The kick channel is less steep because its rate varies roughly as κx⁶, with one power of current from κ and nearly six from x⁶.

A fixed exponent of 7.4 would predict a factor of about 170 when the current doubles. The solved factor is 235. The exponent is not constant: doubling I raises x to about 0.059, and the weak-drive estimates become 4.9 × 10⁻³ s⁻¹ for the ladder and 2.6 × 10⁻³ s⁻¹ for the kicks. The steeper channel has overtaken the other. An exponent measured over a narrow range of current should therefore not be extrapolated far.

**6. What this says about a real device**

For a ladder-driven bond in the weak-drive regime, the surviving fraction of identical bonds follows exp(−t/T) after a short initial transient. In the example without kicks, the slowest decay rate of the rate equations agrees with 1/T. A device contains bonds with different energies and surroundings, so its total damage need not follow a single exponential. Released hydrogen may also return and repair a bond, which this model omits.

The hours found above are not a lifetime prediction. With N = 10, a factor of two in I changes the rate by orders of magnitude, and a similar uncertainty in the cross-section or in w has comparable consequences. The calculation shows that a nonzero and possibly significant rate is compatible with energy conservation at 1.1 V.

The model also has a lower limit of use. As U approaches h, many carriers can no longer supply a quantum, while they can still absorb one. The assumption of equal carrier-driven rates then fails, and I cannot be held fixed as the bias is reduced. The damage rate may become negligible, but the reason is the loss of effective excitation, not the crossing of 3.1 V.

So the safe form of your argument is narrower: below 3.1 V, a cold-starting, isolated electron in ballistic flight cannot pass over a barrier of the full 3.1 eV on the energy qV_D alone. A field that pulls electrons into the oxide lowers the barrier, by a few tenths of an eV at some MV/cm, and the voltage limit falls with it. To judge bond damage, ask instead how many carriers can exchange energy, how fast they excite the bond, and how fast the bond cools between encounters. The numerical output below gives the main values used here.

Computed results

```
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Oxide barrier: 3.1 eV
Thermal fraction above barrier at 3.0 V: 0.1017
Same fraction by velocity sampling: 0.102
Thermal fraction above barrier at 2.0 V: 1.445e-17
b for two 2.0 eV electrons: 0.55
Exchange probability, two 2.0 eV: 0.2915
Same by momentum sampling: 0.291
Exchange probability, two 2.5 eV: 0.6519
Exchange probability, two 1.5 eV: 0
Break-even collisions per electron at 2.0 V: 4.956e-17
Low drain bias: 1.1 V
Vibrational quantum: 0.25 eV
Quanta to break bond N: 10
Bond energy: 2.5 eV
Vibrational decay rate w: 1e+09 1/s
Current per width: 1 mA/um
Layer thickness: 2 nm
Electron flux: 3.121e+26 1/(cm^2 s)
Vibrational cross-section: 1e-19 cm^2
Kick cross-section: 1e-22 cm^2
Carrier excitation rate I: 3.121e+07 1/s
Finishing kick rate kappa: 3.121e+04 1/s
Thermal occupation nbar: 6.313e-05
Upward rate u: 3.127e+07 1/s
Downward rate d: 1.031e+09 1/s
Ratio x = u/d: 0.03032
Vibrational temperature: 829.9 K
First level open to finishing kick m: 6
Breaking rate, lattice heat alone: 1.004e-32 1/s
Fraction of carriers above bond energy: 1.67e-22
Breaking rate, one boosted carrier: 5.21e-18 1/s
Breaking rate, ladder alone: 6.35e-06 1/s
Weak-drive estimate, ladder alone: 6.571e-06 1/s
Mean time, ladder alone: 43.75 h
Breaking rate, ladder with kicks: 3.061e-05 1/s
Weak-drive estimate, with kicks: 3.083e-05 1/s
Mean time, ladder with kicks: 9.076 h
Current exponent, ladder alone: 9.643
Weak-drive exponent, ladder alone: 9.677
Current exponent, with kicks: 7.395
Rate factor for doubled current, with kicks: 235.3
```
